**Reduced radial Green function and second-order energies**

The program builds the radial Green function g = 2u(r<)v(r>)/W, where u is the regular solution, v the decaying one and W = u′v − uv′. At an eigenvalue with normalized function P it forms the reduced function g̃ = −[u̇(r<)P(r>) + P(r<)v̇(r>)] − cP(r)P(s), where dots are energy derivatives and c = Ẅ/4. It asserts the closed hydrogen results: polarizability 9/2 bohr³ for 1s, and second-order energies −1/2 and −1/8 hartree for w = 1/r in 1s and 2p. For a screened model potential it asserts that W is constant in r, that dW/dE = −2 at the 2s level, that c from orthogonality equals Ẅ/4, and that g̃ is orthogonal to P for r < 10 bohr. The second-order energy for w = exp(−r) is asserted against a sum over Laguerre-basis states, finite perturbations and the pole-free limit of g; all four values print as −0.01655311 hartree. The 2s polarizability is 160.114 bohr³ both from g and from the basis sum, and 157.699 bohr³ of it comes from the nearby 2p level.

## Numerical verification

```python
"""Radial Green function and reduced Green function, in Hartree atomic units.

h = -1/2 d2/dr2 + l(l+1)/(2 r^2) + V(r),   (h - E) g = delta(r - r').
Result under test:
  g = 2 u(r<) v(r>) / W,  W = u'v - u v',  u regular, v decaying;
  at an eigenvalue, with u = v = P normalized and ud, vd = energy derivatives,
  g_red = -[ud(r<) P(r>) + P(r<) vd(r>)] - c P P',  c = W''(E)/4,
  second-order energy = -<wP| g_red |wP> for a radial perturbation w.
Independent road: diagonalization in an orthonormal Laguerre basis, explicit
sums over its states, finite perturbations, and closed hydrogen results.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

R_WALL = 40.0      # the decaying solution is set to zero here
R_START = 1.0e-5   # the regular solution starts here
t = np.linspace(np.sqrt(R_START / R_WALL), 1.0, 4001)
r = R_WALL * t**2
r[0], r[-1] = R_START, R_WALL
jacobian = 2.0 * R_WALL * t
match = int(np.searchsorted(r, 3.0))
CORE_CHARGE, CORE_DECAY = 2.0, 2.0


def v_model(x):
    return -(1.0 + CORE_CHARGE * np.exp(-CORE_DECAY * x)) / x


def v_hydrogen(x):
    return -1.0 / x


def running(f):
    """Integral of f from the first grid point to every grid point."""
    return CubicSpline(t, f * jacobian).antiderivative()(t)


def total(f):
    return running(f)[-1]


def shoot(V, l, E, start, stop, points=None):
    """Rows: solution, its slope, its energy derivative, slope of that."""
    def rhs(x, y):
        k = 2.0 * (V(x) - E) + l * (l + 1) / x**2
        return [y[1], k * y[0], y[3], k * y[2] - 2.0 * y[0]]
    if start < stop:
        first = [1.0, (l + 1) / start + start * V(start) / (l + 1), 0.0, 0.0]
    else:
        first = [0.0, -1.0, 0.0, 0.0]
    sol = solve_ivp(rhs, (start, stop), first, method="DOP853",
                    t_eval=points, rtol=1e-12, atol=1e-12, max_step=0.25)
    assert sol.success
    return sol.y


def solution_pair(V, l, E):
    outward = shoot(V, l, E, R_START, R_WALL, r)
    inward = shoot(V, l, E, R_WALL, R_START, r[::-1])[:, ::-1]
    return outward, inward


def wronskian(V, l, E):
    a = shoot(V, l, E, R_START, r[match])[:, -1]
    b = shoot(V, l, E, R_WALL, r[match])[:, -1]
    return a[1] * b[0] - a[0] * b[1]


def green_element(f, V, l, E):
    """<f|g(E)|f> from nested single integrals."""
    a, b = solution_pair(V, l, E)
    w = a[1] * b[0] - a[0] * b[1]
    value = 4.0 / w[match] * total(f * b[0] * running(f * a[0]))
    return value, w


def bound_state(V, l, guess):
    E = brentq(lambda e: wronskian(V, l, e), guess - 0.005, guess + 0.005,
               xtol=1e-14, rtol=1e-14)
    a, b = solution_pair(V, l, E)
    ratio = b[0, match] / a[0, match]
    inner = np.arange(r.size) <= match
    P = np.where(inner, ratio * a[0], b[0])
    dP = np.where(inner, ratio * a[1], b[1])
    norm = np.sqrt(total(P**2))
    return {"E": E, "P": P / norm, "dP": dP / norm,
            "ud": a[2] * ratio / norm, "dud": a[3] * ratio / norm,
            "vd": b[2] / norm, "wscale": ratio / norm**2}


def reduced_parts(f, state, shift=0.0):
    """Bracket element <f|B|f>, constant c and overlap <f|P>."""
    P, vd = state["P"], state["vd"]
    ud = state["ud"] + shift * P

    def bracket(h):
        return 2.0 * total(h * P * running(h * ud)
                           + h * vd * running(h * P))
    Q = running(P**2)
    c = -2.0 * total(P * ud * (Q[-1] - Q) + P * vd * Q)
    return bracket(f), c, total(f * P)


def reduced_element(f, state, shift=0.0):
    b, c, overlap = reduced_parts(f, state, shift)
    return -b - c * overlap**2


# ---- independent road: orthonormal Laguerre basis on the half line ----
nodes, weights = np.polynomial.legendre.leggauss(500)
s = 0.5 * (nodes + 1.0)
rb = 150.0 * s**2
wb = 0.5 * weights * 300.0 * s


def laguerre_basis(V, l, size=40, lam=1.0):
    a, x = 2.0 * l + 2.0, 2.0 * lam * rb
    phi, dphi = [], []
    for k in range(size):
        norm = np.exp(0.5 * ((a + 1) * np.log(2 * lam) + gammaln(k + 1)
                             - gammaln(k + a + 1)))
        L = eval_genlaguerre(k, a, x)
        dL = -eval_genlaguerre(k - 1, a + 1, x) if k > 0 else 0.0 * x
        damp = norm * np.exp(-lam * rb)
        phi.append(damp * rb**(l + 1) * L)
        dphi.append(damp * (((l + 1) * rb**l - lam * rb**(l + 1)) * L
                            + 2 * lam * rb**(l + 1) * dL))
    phi, dphi = np.array(phi), np.array(dphi)
    assert np.allclose((phi * wb) @ phi.T, np.eye(size), atol=1e-9)
    H = 0.5 * (dphi * wb) @ dphi.T
    H += (phi * (wb * (V(rb) + l * (l + 1) / (2 * rb**2)))) @ phi.T
    return phi, 0.5 * (H + H.T)


phi_s, H_s = laguerre_basis(v_model, 0)
phi_p, H_p = laguerre_basis(v_model, 1)
E_s, C_s = eigh(H_s)
E_p, C_p = eigh(H_p)

# ---- hydrogen: closed results ----
h1s = bound_state(v_hydrogen, 0, -0.5)
h2p = bound_state(v_hydrogen, 1, -0.125)
assert abs(h1s["E"] + 0.5) < 1e-8 and abs(h2p["E"] + 0.125) < 1e-8
alpha_h = 2 / 3 * green_element(r * h1s["P"], v_hydrogen, 1, h1s["E"])[0]
e2_h1s = -reduced_element(h1s["P"] / r, h1s)
e2_h2p = -reduced_element(h2p["P"] / r, h2p)
assert abs(alpha_h - 4.5) < 1e-6
assert abs(e2_h1s + 0.5) < 1e-6       # from -(1 - lambda)^2 / 2
assert abs(e2_h2p + 0.125) < 1e-6     # from -(1 - lambda)^2 / 8

# ---- model 2s state and structure of the reduced Green function ----
st = bound_state(v_model, 0, E_s[1])
E0, P = st["E"], st["P"]
assert abs(E0 - E_s[1]) < 1e-7
near = r < 10.0
Q = running(P**2)
identity_error = np.max(np.abs(st["dud"] * P - st["ud"] * st["dP"]
                               + 2 * Q)[near])
assert identity_error < 1e-6

step = 4e-4
W = [st["wscale"] * wronskian(v_model, 0, E0 + j * step)
     for j in (-2, -1, 0, 1, 2)]
W_first = (W[0] - 8 * W[1] + 8 * W[3] - W[4]) / (12 * step)
W_second = (-W[0] + 16 * W[1] - 30 * W[2] + 16 * W[3] - W[4]) / (12 * step**2)
f = np.exp(-r) * P
bracket, c, E1 = reduced_parts(f, st)
assert abs(W_first + 2.0) < 1e-4
assert abs(W_second / 4 - c) < 1e-4 * max(1.0, abs(c))

up, vp = running(st["ud"] * P), running(st["vd"] * P)
projection = -(P * up + st["ud"] * (Q[-1] - Q) + st["vd"] * Q
               + P * (vp[-1] - vp)) - c * P
orthogonality_error = np.max(np.abs(projection[near]))
assert orthogonality_error < 1e-6

# ---- second-order energy for w = exp(-r) ----
E2 = -reduced_element(f, st)
assert abs(E2 + reduced_element(f, st, shift=5.0)) < 1e-7
w_matrix = (phi_s * (wb * np.exp(-rb))) @ phi_s.T
coupling = C_s.T @ w_matrix @ C_s[:, 1]
others = np.arange(E_s.size) != 1
terms = coupling[others]**2 / (E_s[1] - E_s[others])
E2_sum = terms.sum()
assert abs(E2 - E2_sum) < 1e-7


def perturbed(lam):
    return eigh(H_s + lam * w_matrix, eigvals_only=True)[1]


h = 0.01
E2_field = 0.5 * (-perturbed(2 * h) + 16 * perturbed(h) - 30 * perturbed(0.0)
                  + 16 * perturbed(-h) - perturbed(-2 * h)) / (12 * h**2)
assert abs(E2 - E2_field) < 1e-6      # fourth-order difference formula


def pole_free(d):
    return 0.5 * (green_element(f, v_model, 0, E0 + d)[0]
                  + green_element(f, v_model, 0, E0 - d)[0])


E2_limit = -(4 * pole_free(2e-3) - pole_free(4e-3)) / 3
assert abs(E2 - E2_limit) < 3e-6      # pole cancellation amplifies ODE error

lam = 0.02
E_quadratic = E0 + lam * E1 + lam**2 * E2
E_direct = perturbed(lam)
assert abs(E_direct - E_quadratic) < 0.2 * abs(lam**2 * E2)

# ---- dipole polarizability of the model 2s state ----
element, w_profile = green_element(r * P, v_model, 1, E0)
alpha = 2 / 3 * element
w_spread = np.ptp(w_profile) / abs(w_profile[match])
assert w_spread < 1e-7
dipole = C_p.T @ ((phi_p * (wb * rb)) @ phi_s.T) @ C_s[:, 1]
alpha_terms = 2 / 3 * dipole**2 / (E_p - E_s[1])
assert abs(alpha / alpha_terms.sum() - 1) < 1e-6

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
field = 1e-3
print(f"Outer wall radius: {R_WALL:.1f} bohr")
print(f"Starting radius: {R_START:.1e} bohr")
print(f"Matching radius: {r[match]:.4f} bohr")
print(f"Number of radial grid points: {r.size}")
print(f"Number of Laguerre functions per l: {E_s.size}")
print(f"Hydrogen 1s polarizability from g: {alpha_h:.7f} bohr^3")
print(f"Hydrogen 1s, w=1/r, E2 from g_red: {e2_h1s:.8f} hartree")
print(f"Hydrogen 2p, w=1/r, E2 from g_red: {e2_h2p:.8f} hartree")
print(f"Model core charge: {CORE_CHARGE:.1f} e")
print(f"Model core decay constant: {CORE_DECAY:.1f} 1/bohr")
print(f"Model 1s energy, basis: {E_s[0]:.7f} hartree")
print(f"Model 2s energy, Wronskian zero: {E0:.8f} hartree")
print(f"Model 2s energy, basis: {E_s[1]:.8f} hartree")
print(f"Model 2p energy, basis: {E_p[0]:.8f} hartree")
print(f"dW/dE at the 2s energy, differences: {W_first:.6f} (scaled u, v)")
print(f"W''/4 at the 2s energy, differences: {W_second / 4:.4f} 1/hartree")
print(f"c from orthogonality: {c:.4f} 1/hartree")
print(f"Largest error of slope identity, r<10: {identity_error:.1e}")
print(f"Largest projection of g_red on P, r<10: {orthogonality_error:.1e}")
print(f"First-order coefficient <w>: {E1:.8f} hartree")
print(f"Bracket part of E2, +<wP|B|wP>: {bracket:.7f} hartree")
print(f"Constant part of E2, +c<w>^2: {c * E1**2:.7f} hartree")
print(f"E2 from g_red: {E2:.8f} hartree")
print(f"E2 from g_red, converted: {E2 * hartree_ev:.6f} eV")
print(f"E2 from sum over basis states: {E2_sum:.8f} hartree")
print(f"E2 from finite perturbations: {E2_field:.8f} hartree")
print(f"E2 from pole-free limit of g: {E2_limit:.8f} hartree")
print(f"Share of 1s in E2: {terms[0]:.8f} hartree")
print(f"Share of all higher s states in E2: {terms[1:].sum():.8f} hartree")
print(f"Perturbation strength lambda: {lam:.2f} (dimensionless)")
print(f"First-order shift at lambda: {lam * E1:.8f} hartree")
print(f"Second-order shift at lambda: {lam**2 * E2:.3e} hartree")
print(f"Energy to second order at lambda: {E_quadratic:.8f} hartree")
print(f"Energy by diagonalization at lambda: {E_direct:.8f} hartree")
print(f"Remainder beyond second order: {E_direct - E_quadratic:.2e} hartree")
print(f"Relative spread of W over r, l=1: {w_spread:.1e}")
print(f"Radial element <rP|g_1|rP>: {element:.5f} bohr^2/hartree")
print(f"Model 2s polarizability from g: {alpha:.5f} bohr^3")
print(f"Same, converted: {alpha * bohr_angstrom**3:.4f} angstrom^3")
print(f"Same from sum over basis states: {alpha_terms.sum():.5f} bohr^3")
print(f"Share of 2p in polarizability: {alpha_terms[0]:.5f} bohr^3")
print(f"Field strength: {field:.1e} atomic units")
print(f"Second-order field energy: {-0.5 * alpha * field**2:.4e} hartree")
print("no test failed")
```

Running it gives:

```
Outer wall radius: 40.0 bohr
Starting radius: 1.0e-05 bohr
Matching radius: 3.0000 bohr
Number of radial grid points: 4001
Number of Laguerre functions per l: 40
Hydrogen 1s polarizability from g: 4.5000000 bohr^3
Hydrogen 1s, w=1/r, E2 from g_red: -0.50000000 hartree
Hydrogen 2p, w=1/r, E2 from g_red: -0.12500000 hartree
Model core charge: 2.0 e
Model core decay constant: 2.0 1/bohr
Model 1s energy, basis: -1.9439338 hartree
Model 2s energy, Wronskian zero: -0.20100449 hartree
Model 2s energy, basis: -0.20100449 hartree
Model 2p energy, basis: -0.13374698 hartree
dW/dE at the 2s energy, differences: -2.000000 (scaled u, v)
W''/4 at the 2s energy, differences: 67.3280 1/hartree
c from orthogonality: 67.3280 1/hartree
Largest error of slope identity, r<10: 8.3e-13
Largest projection of g_red on P, r<10: 1.5e-11
First-order coefficient <w>: 0.06122757 hartree
Bracket part of E2, +<wP|B|wP>: -0.2689534 hartree
Constant part of E2, +c<w>^2: 0.2524003 hartree
E2 from g_red: -0.01655311 hartree
E2 from g_red, converted: -0.450433 eV
E2 from sum over basis states: -0.01655311 hartree
E2 from finite perturbations: -0.01655311 hartree
E2 from pole-free limit of g: -0.01655311 hartree
Share of 1s in E2: 0.00178452 hartree
Share of all higher s states in E2: -0.01833763 hartree
Perturbation strength lambda: 0.02 (dimensionless)
First-order shift at lambda: 0.00122455 hartree
Second-order shift at lambda: -6.621e-06 hartree
Energy to second order at lambda: -0.19978656 hartree
Energy by diagonalization at lambda: -0.19978655 hartree
Remainder beyond second order: 1.34e-08 hartree
Relative spread of W over r, l=1: 1.3e-12
Radial element <rP|g_1|rP>: 240.17036 bohr^2/hartree
Model 2s polarizability from g: 160.11357 bohr^3
Same, converted: 23.7264 angstrom^3
Same from sum over basis states: 160.11357 bohr^3
Share of 2p in polarizability: 157.69921 bohr^3
Field strength: 1.0e-03 atomic units
Second-order field energy: -8.0057e-05 hartree
no test failed
```
